# Line Resistance of a Copper Trench with an Insulating Barrier: a numerical check

```python
# Result under test: lining a trench (width w, depth h) with an insulating
# barrier of thickness t on both sidewalls and the bottom multiplies the line
# resistance by w*h/((w-2t)*(h-t)) when the copper resistivity is unchanged.
# Lengths are in nm, resistivities in microohm cm.
# Neglected effects are sized too: thickness error, barrier conduction,
# diffuse surface scattering (mean free path mfp) and grain boundaries.
import numpy as np
from scipy.constants import micro, nano, centi
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

width, depth, barrier = 20.0, 40.0, 2.0
rho_bulk = 1.7          # rough bulk copper resistivity
mfp = 39.0              # rough electron mean free path in copper
rho_barrier = 250.0     # rough resistivity of a conducting nitride barrier
boundary_rt = 30.0      # rough boundary resistance * area, microohm cm nm


def copper_area(w, h, t):
    return (w - 2 * t) * (h - t)


def resistance_ratio(w, h, t):
    return w * h / copper_area(w, h, t)


def ohm_per_um(rho, area):
    rho_si = rho * micro * centi
    return rho_si / (area * nano**2) * micro


def network_resistance(w, h, t, sigma_barrier, cells_long=6):
    """Solve current conservation on 1 nm cubes; copper conductivity is 1."""
    x = np.arange(w) + 0.5
    y = np.arange(h) + 0.5                      # height above trench bottom
    X, Y = np.meshgrid(x, y, indexing="ij")
    wall_distance = np.minimum(np.minimum(X, w - X), Y)
    section = np.where(wall_distance < t, sigma_barrier, 1.0)
    sigma = np.repeat(section[:, :, None], cells_long, axis=2)
    active = sigma > 0
    number = -np.ones(sigma.shape, dtype=int)
    n = int(active.sum())
    number[active] = np.arange(n)
    diagonal = np.zeros(n)
    rows, cols, vals = [], [], []
    for axis in range(3):
        m = sigma.shape[axis]
        s1 = np.take(sigma, range(m - 1), axis=axis)
        s2 = np.take(sigma, range(1, m), axis=axis)
        n1 = np.take(number, range(m - 1), axis=axis)
        n2 = np.take(number, range(1, m), axis=axis)
        ok = (s1 > 0) & (s2 > 0)
        a, b = n1[ok], n2[ok]
        g = 2 * s1[ok] * s2[ok] / (s1[ok] + s2[ok])
        np.add.at(diagonal, a, g)
        np.add.at(diagonal, b, g)
        rows += [a, b]
        cols += [b, a]
        vals += [-g, -g]
    source = np.zeros(n)
    first = number[:, :, 0][active[:, :, 0]]
    last = number[:, :, -1][active[:, :, -1]]
    g_end = 2 * section[section > 0]            # half a cell to the electrode
    diagonal[first] += g_end
    diagonal[last] += g_end
    source[first] += g_end                      # electrodes at 1 and 0
    rows.append(np.arange(n))
    cols.append(np.arange(n))
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(n, n)).tocsc()
    potential = spsolve(matrix, source)
    current = np.sum(g_end * (1 - potential[first]))
    return 1 / current


def surface_factor(w, h, path):
    """Resistivity / bulk resistivity for fully diffuse walls, by quadrature.
    The average over position uses the distribution of wall distances."""
    node, weight = np.polynomial.legendre.leggauss(64)
    theta = (node + 1) * np.pi / 4
    w_theta = weight * np.pi / 4
    corner = np.arctan2(h, w)
    total = 0.0
    for low, high in ((0, corner), (corner, np.pi / 2)):
        phi = low + (node + 1) * (high - low) / 2
        w_phi = weight * (high - low) / 2
        P, T = np.meshgrid(phi, theta, indexing="ij")
        scale = path * np.sin(T)
        a = scale * np.cos(P) / w
        b = scale * np.sin(P) / h
        z = 1 / np.maximum(a, b)                # longest chord / scale
        e = np.exp(-z)
        mean = ((1 - e) - (a + b) * (1 - e * (1 + z))
                + a * b * (2 - e * (z**2 + 2 * z + 2)))
        f = np.sin(T) * np.cos(T)**2 * mean
        total += w_phi @ f @ w_theta
    return 1 / (6 / np.pi * total)


def simulated_surface_factor(w, h, path, samples=2_000_000):
    """Follow electrons back to their last collision or wall contact."""
    rng = np.random.default_rng(7)
    x = rng.random(samples) * w
    y = rng.random(samples) * h
    mu = rng.uniform(-1, 1, samples)
    phi = rng.uniform(0, 2 * np.pi, samples)
    across = np.sqrt(1 - mu**2)
    ux, uy = across * np.cos(phi), across * np.sin(phi)
    dx = np.where(ux > 0, x, w - x) / np.abs(ux)
    dy = np.where(uy > 0, y, h - y) / np.abs(uy)
    free = rng.exponential(path, samples)
    flown = np.minimum(free, np.minimum(dx, dy))
    return 1 / np.mean(3 * mu**2 * flown / path)


# Geometric ratio against the solved network, on two trenches
ratio = resistance_ratio(width, depth, barrier)
net_bare = network_resistance(20, 40, 0, 0.0)
net_lined = network_resistance(20, 40, 2, 0.0)
net_ratio = net_lined / net_bare
assert abs(net_ratio - ratio) < 1e-8
assert round(net_ratio, 2) == 1.32
other = network_resistance(18, 30, 3, 0.0) / network_resistance(18, 30, 0, 0.0)
assert abs(other - resistance_ratio(18, 30, 3)) < 1e-8

# Parallel conduction of copper and barrier against the solved network
area_full = width * depth
area_cu = copper_area(width, depth, barrier)
area_barrier = 2 * barrier * depth + barrier * (width - 2 * barrier)
assert abs(area_cu + area_barrier - area_full) < 1e-9


def ratio_with_leak(rho_bare, rho_lined):
    conductance = area_cu / rho_lined + area_barrier / rho_barrier
    return area_full / rho_bare / conductance


net_leaky = network_resistance(20, 40, 2, rho_bulk / rho_barrier) / net_bare
leaky = ratio_with_leak(rho_bulk, rho_bulk)
assert abs(net_leaky - leaky) < 1e-8

# Surface scattering: quadrature against simulated flights and wide-line limit
w_cu, h_cu = width - 2 * barrier, depth - barrier
surf_bare = surface_factor(width, depth, mfp)
surf_lined = surface_factor(w_cu, h_cu, mfp)
sim_bare = simulated_surface_factor(width, depth, mfp)
sim_lined = simulated_surface_factor(w_cu, h_cu, mfp)
# statistical error of the simulation is about 0.2 percent
assert abs(sim_bare / surf_bare - 1) < 0.01
assert abs(sim_lined / surf_lined - 1) < 0.01
wide = surface_factor(20000.0, 40000.0, mfp) - 1
limit = 3 / 8 * mfp * (1 / 20000.0 + 1 / 40000.0)
assert abs(wide / limit - 1) < 0.01

# Grain boundaries in series, one per copper width
grain_bare = boundary_rt / width
grain_lined = boundary_rt / w_cu
rho_bare = rho_bulk * surf_bare + grain_bare
rho_lined = rho_bulk * surf_lined + grain_lined
ratio_size = ratio * rho_lined / rho_bare
ratio_all = ratio_with_leak(rho_bare, rho_lined)
assert ratio_size > ratio and leaky < ratio

print(f"trench width: {width:.0f} nm, depth: {depth:.0f} nm")
print(f"barrier thickness: {barrier:.0f} nm")
print(f"copper width: {w_cu:.0f} nm, copper height: {h_cu:.0f} nm")
print(f"full trench area: {area_full:.0f} nm^2")
print(f"copper area with barrier: {area_cu:.0f} nm^2")
print(f"barrier area: {area_barrier:.0f} nm^2")
print(f"copper area lost: {100 * area_barrier / area_full:.1f} percent")
print(f"sidewall factor: {width / w_cu:.4f}")
print(f"bottom factor: {depth / h_cu:.4f}")
print(f"resistance ratio, formula: {ratio:.4f}")
print(f"resistance ratio, solved network: {net_ratio:.4f}")
one_side = area_full / ((width - barrier) * h_cu)
print(f"wrong ratio if one sidewall is forgotten: {one_side:.4f}")
print(f"bulk copper resistivity (rough): {rho_bulk:.1f} microohm cm")
print(f"bare line, bulk rho: {ohm_per_um(rho_bulk, area_full):.2f} ohm/um")
print(f"lined line, bulk rho: {ohm_per_um(rho_bulk, area_cu):.2f} ohm/um")
for t in (1.5, 2.5):
    print(f"ratio for barrier {t} nm: {resistance_ratio(width, depth, t):.3f}")
print(f"barrier resistivity (rough): {rho_barrier:.0f} microohm cm")
print(f"ratio with conducting barrier, bulk rho: {leaky:.4f}")
print(f"mean free path (rough): {mfp:.0f} nm")
print(f"surface factor, bare: {surf_bare:.3f} (simulated {sim_bare:.3f})")
print(f"surface factor, lined: {surf_lined:.3f} (simulated {sim_lined:.3f})")
print(f"boundary resistance*area (rough): {boundary_rt:.0f} microohm cm nm")
print(f"grain term, bare: {grain_bare:.3f} microohm cm")
print(f"grain term, lined: {grain_lined:.3f} microohm cm")
print(f"estimated resistivity, bare: {rho_bare:.2f} microohm cm")
print(f"estimated resistivity, lined: {rho_lined:.2f} microohm cm")
print(f"resistivity rise due to lining: {rho_lined / rho_bare:.3f} times")
print(f"ratio with surface and grain effects: {ratio_size:.3f}")
print(f"same, with conducting barrier: {ratio_all:.3f}")
print(f"bare line, estimated: {ohm_per_um(rho_bare, area_full):.1f} ohm/um")
print(f"lined line, estimated: {ohm_per_um(rho_lined, area_cu):.1f} ohm/um")
print("finished without a failed check")
```

Output:

```
trench width: 20 nm, depth: 40 nm
barrier thickness: 2 nm
copper width: 16 nm, copper height: 38 nm
full trench area: 800 nm^2
copper area with barrier: 608 nm^2
barrier area: 192 nm^2
copper area lost: 24.0 percent
sidewall factor: 1.2500
bottom factor: 1.0526
resistance ratio, formula: 1.3158
resistance ratio, solved network: 1.3158
wrong ratio if one sidewall is forgotten: 1.1696
bulk copper resistivity (rough): 1.7 microohm cm
bare line, bulk rho: 21.25 ohm/um
lined line, bulk rho: 27.96 ohm/um
ratio for barrier 1.5 nm: 1.222
ratio for barrier 2.5 nm: 1.422
barrier resistivity (rough): 250 microohm cm
ratio with conducting barrier, bulk rho: 1.3130
mean free path (rough): 39 nm
surface factor, bare: 2.376 (simulated 2.377)
surface factor, lined: 2.625 (simulated 2.627)
boundary resistance*area (rough): 30 microohm cm nm
grain term, bare: 1.500 microohm cm
grain term, lined: 1.875 microohm cm
estimated resistivity, bare: 5.54 microohm cm
estimated resistivity, lined: 6.34 microohm cm
resistivity rise due to lining: 1.144 times
ratio with surface and grain effects: 1.506
same, with conducting barrier: 1.494
bare line, estimated: 69.2 ohm/um
lined line, estimated: 104.2 ohm/um
finished without a failed check
```
